# The Coulomb gap and hopping conduction in two dimensions

Electrons occupy half of a set of localised sites in a plane. Site $i$ has a random energy $\phi_i$ and occupation $n_i=0$ or $1$. Two electrons a distance $r$ apart repel with energy

$$V(r)=\frac{q}{r},\qquad q=\frac{e^2}{4\pi\varepsilon_0\kappa},$$

where $\kappa$ is the relative permittivity. A uniform background of charge one half per site keeps the layer neutral:

$$H=\sum_i\phi_i n_i+\frac12\sum_{i\neq j}V_{ij}\left(n_i-\tfrac12\right)\left(n_j-\tfrac12\right).$$

Quantum tunnelling is left out of $H$ and enters only through the hopping rates. The questions are how the interaction shapes the density of states $g(\varepsilon)$, per area and energy, near the Fermi level, and how the conductivity then depends on temperature. Energies are in meV and lengths in nm.

## (a) What does it cost to move one electron?

*Define the energy of a site and find the cost of a transfer from a filled site $i$ to an empty site $j$.*

**Solution.** $H$ is linear in each single $n_i$, because no term contains $n_i^2$. The energy to add an electron at $i$ with all others fixed is therefore

$$\varepsilon_i=\frac{\partial H}{\partial n_i}=\phi_i+\sum_{j\neq i}V_{ij}\left(n_j-\tfrac12\right).$$

The factor $\frac12$ in $H$ has gone because each pair occurs twice in the sum. Measure $\varepsilon$ from the Fermi level, so that in the ground state filled sites have $\varepsilon<0$ and empty sites $\varepsilon>0$.

Make the transfer in two steps. Removing the electron from $i$ changes the energy by $-\varepsilon_i$. Site $j$ no longer feels that electron, so its energy has dropped to $\varepsilon_j-V_{ij}$, and this is the cost of filling it. In total

$$\Delta_{i\to j}=\varepsilon_j-\varepsilon_i-\frac{q}{r_{ij}} .$$

The last term is the attraction between the moved electron and the hole it leaves. The ground state requires $\Delta_{i\to j}\ge0$ for every filled $i$ and empty $j$. This condition is necessary but not sufficient, since moving several electrons together might still lower the energy.

## (b) Which densities of states are stable?

*Suppose $g=A|\varepsilon|^s$ for $|\varepsilon|<W$, the same on both sides of the Fermi level. Which $s$ are compatible with part (a)?*

**Solution.** Take an empty site at $\varepsilon>0$ and a filled one at $-\varepsilon'<0$. Stability demands

$$\varepsilon+\varepsilon'\ge\frac qr\quad\Longrightarrow\quad r\ge\frac{q}{\varepsilon+\varepsilon'} .$$

Each empty site is thus surrounded by a forbidden disc for each partner energy, and the disc grows as both energies approach the Fermi level.

An assumption is needed here: filled and empty sites near the Fermi level are not sorted into separate regions. If they were sorted into regions of size $L$, the condition would restrict only sites near the boundaries as long as the energies are well above $q/L$; below that the forbidden disc reaches the neighbouring regions again. Pair stability alone therefore does not bound $g$ at energies above $q/L$, and $L$ could be as large as the sample.

If positions were uncorrelated, the mean number of forbidden partners would be disc area times density, summed over partner energies:

$$n(\varepsilon)=\pi q^2\int_0^W\frac{g(\varepsilon')\,d\varepsilon'}{(\varepsilon+\varepsilon')^2}.$$

Put $\varepsilon'=\varepsilon t$. The numerator gives $A\varepsilon^s t^s\,\varepsilon\,dt$ and the denominator $\varepsilon^2(1+t)^2$, so

$$n(\varepsilon)=\pi q^2A\,\varepsilon^{s-1}\int_0^{W/\varepsilon}\frac{t^s}{(1+t)^2}\,dt .$$

At large $t$ the integrand behaves as $t^{s-2}$. There are three cases as $\varepsilon\to0$.

- For $0\le s<1$ the integral converges, and $n\propto\varepsilon^{s-1}$ diverges as a power.
- For $s=1$ the integral is $\ln(1+X)+\frac{1}{1+X}-1$ with $X=W/\varepsilon$, so $n$ grows as $\ln(W/\varepsilon)$.
- For $s>1$ the upper end dominates, the integral tends to $X^{s-1}/(s-1)$, and $n\to\pi q^2AW^{s-1}/(s-1)$, which is finite.

With independent positions, the chance that a site has no forbidden partner is the Poisson factor $e^{-n}$. For $s<1$ this vanishes faster than any power of $\varepsilon$, which contradicts the assumed $g\propto\varepsilon^s$. Hence

$$s\ge1 .$$

A geometrical estimate agrees. Within a band $|\varepsilon|<E$, filled and empty sites are at least $q/2E$ apart. If the two kinds are mixed, the band holds at most of order $(E/q)^2$ sites per area. If this bound is reached at every $E$, differentiating with respect to $E$ gives a density of states of order $E/q^2$.

## (c) How deep is the gap, and what is its slope?

*Stability permits any $s\ge1$. Assume that states are depleted only as far as forbidden partners require, and find $g$.*

**Solution.** Let $g_0$ be the constant density of states without interaction. The assumption is expressed by the closure

$$g(\varepsilon)=g_0\,e^{-w\,n(\varepsilon)},$$

with $n$ computed from $g$ itself. If every forbidden pair counts against both its members, $w=1$. Removing one member already cures the pair, so one may charge it to only one of the two; if that one is chosen at random, $w=\frac12$. The rule matters: charging always the member nearer the Fermi level keeps the whole logarithm of part (b) and leads to the same slope as $w=1$. Neither choice is exact, because correlations among three or more sites are ignored.

Now test the powers. For $s<1$ the right side vanishes faster than any power. For $s>1$, $n$ stays finite and the right side tends to a non-zero constant. Neither matches the left side. For $s=1$ write $g=\alpha|\varepsilon|/q^2$ with $\alpha$ dimensionless. Then $A=\alpha/q^2$ and

$$n=\pi\alpha\ln\frac{W}{|\varepsilon|}+\text{constant},\qquad e^{-wn}\propto|\varepsilon|^{\,w\pi\alpha}.$$

The right side is linear if $w\pi\alpha=1$. Therefore

$$g(\varepsilon)=\frac{\alpha|\varepsilon|}{q^2},\qquad \alpha=\frac{1}{\pi w}.$$

This is the two-dimensional Coulomb gap: $g$ vanishes at the Fermi level but there is no forbidden energy range. The choice $w=\frac12$, used below, gives $\alpha=2/\pi=0.637$. A numerical solution of the closure equation, read at $\varepsilon=10^{-7}q^2g_0$, has slope 0.635. The line meets $g_0$ at the gap edge

$$\Delta=\frac{g_0q^2}{\alpha}.$$

$\Delta$ is a scale, not the end of the linear range. The full solution of the closure follows the line closely only for $|\varepsilon|\ll\Delta$: it lies about 25% above the line near $0.05\Delta$ and reaches only $0.58\,g_0$ at $\Delta$.

The closure can be compared with pair-stable states of a lattice. Sixteen lattices of $30\times30$ sites, with periodic boundaries and shortest-image distances, were relaxed until no single transfer lowered the energy, with $\phi_i$ uniform within $\pm1.097$ in units of $q$/spacing. The counts of sites within 0.15 and 0.30 of the Fermi level give $s=1.46$, against $-0.03$ without interaction. The interaction does open the gap, but this range does not establish a linear law. Finite size is a likely contributor: no two sites are more than $15\sqrt2=21.2$ spacings apart, so the highest filled and lowest empty levels differ by at least $1/21.2=0.047$. Its share in the excess over 1 was not isolated, and the counting error of $s$ is itself about 0.1. Pair-stable states are also not unique: other samples, relaxed by always making the most favourable transfer, give $s$ near 1.0, so the excess itself is not established. The fraction of sites below 0.30 is 0.046, between the closure values 0.034 for $w=1$ and 0.060 for $w=\frac12$.

**A second case: a metal gate.** A gate at distance $d$ adds an image charge, so

$$V=q\left(\frac1r-\frac{1}{\sqrt{r^2+4d^2}}\right)\simeq\frac{2qd^2}{r^3}\qquad(r\gg2d).$$

The forbidden radius becomes $[2qd^2/(\varepsilon+\varepsilon')]^{1/3}$ and its area varies as $(\varepsilon+\varepsilon')^{-2/3}$. For constant $g$ the integral of this area converges at $\varepsilon\to0$, so within the closure $g(0)$ stays finite. In the same lattices, a gate one spacing away raises the number of sites within 0.10 of the Fermi level by a factor of 10.8. The ungated count is small, and other samples with another order of transfers give about 5, so only a several-fold increase is meant. With the gate, $g$ in this window is nearly flat at about $0.3\,g_0$.

## (d) Which hop is the easiest?

*An electron hops with the help of phonons. Find the temperature dependence from the best compromise between distance and energy.*

**Solution.** Localised wave functions decay as $e^{-r/\xi}$. The tunnelling rate contains the square of the overlap, $e^{-2r/\xi}$, and the supply of thermal energy $E$ gives $e^{-E/k_BT}$. The best hop minimises

$$\eta=\frac{2r}{\xi}+\frac{E}{k_BT}.$$

The number of sites per area within $\pm E$ is

$$N(E)=2\int_0^E\frac{\alpha\varepsilon}{q^2}\,d\varepsilon=\frac{\alpha E^2}{q^2}.$$

Require one target in the disc of radius $r$, so that $\pi r^2\alpha E^2/q^2=1$. Then

$$E=\frac{c\,q}{r},\qquad c=\frac{1}{\sqrt{\pi\alpha}} .$$

The energy of the best target falls as $1/r$, like the Coulomb energy itself. Insert this and differentiate:

$$\frac{d\eta}{dr}=\frac2\xi-\frac{cq}{k_BT\,r^2}=0\quad\Longrightarrow\quad r^2=\frac{cq\,\xi}{2k_BT}.$$

The second derivative is positive, so this is a minimum. The condition also says $2r/\xi=cq/(rk_BT)=E/k_BT$. The two terms of $\eta$ are equal, hence

$$r=\frac{\xi\eta}{4},\qquad E=\frac{\eta k_BT}{2},\qquad \eta=\frac{4r}{\xi}=\sqrt{\frac{8cq}{\xi k_BT}} .$$

With $\sigma=\sigma_0e^{-\eta}$ this is the Efros–Shklovskii law

$$\sigma=\sigma_0\exp\left[-\left(\frac{T_{ES}}{T}\right)^{1/2}\right],\qquad k_BT_{ES}=\frac{C\,q}{\xi},$$

with $C=8/\sqrt{\pi\alpha}=5.66$ in this estimate. The power $\frac12$ follows from $E\propto1/r$; the value of $C$ rests on the rule of one target per disc.

## (e) Does the law survive in a network?

*A current must cross the whole sample. Replace the single best hop by a connected network and find $C$ again.*

**Solution.** A hop needs an occupied start, an empty end and, if it goes uphill, a phonon. For energies well above $k_BT$, each requirement that is not met in the ground state costs a Boltzmann factor. Between a filled and an empty site the energy is $|\varepsilon_i|+|\varepsilon_j|$, if the attraction $-q/r$ is dropped. For two sites above the Fermi level with $\varepsilon_j>\varepsilon_i$, occupying $i$ costs $\varepsilon_i$ and the phonon costs $\varepsilon_j-\varepsilon_i$, together $\varepsilon_j$. Holes behave likewise below the level. All cases are covered by

$$\varepsilon_{ij}=\tfrac12\left(|\varepsilon_i|+|\varepsilon_j|+|\varepsilon_i-\varepsilon_j|\right).$$

Connect two sites if $2r_{ij}/\xi+\varepsilon_{ij}/k_BT\le\eta$. Because the bond resistances vary exponentially, the conductivity is set by the smallest $\eta$ at which the bonds span the sample. Much weaker bonds are bypassed, and much stronger ones add little resistance. This fixes the exponent only; the prefactor keeps a weaker dependence on temperature.

No bond is longer than $r_m=\eta\xi/2$, and no bonded site lies beyond $E_m=\eta k_BT$. Measured in these units, the bond rule reads $r_{ij}/r_m+\varepsilon_{ij}/E_m\le1$ and contains no parameter. What remains is the number of sites per area $r_m^2$, which must reach a critical value $n_c$:

$$n_c=N(E_m)\,r_m^2=\frac{\alpha(\eta k_BT)^2}{q^2}\cdot\frac{\eta^2\xi^2}{4}.$$

Solve for $\eta^4$ and take the square root:

$$\eta^4=\frac{4n_cq^2}{\alpha(k_BT\xi)^2},\qquad \eta^2=2\sqrt{\frac{n_c}{\alpha}}\;\frac{q}{k_BT\,\xi},\qquad C=2\sqrt{\frac{n_c}{\alpha}} .$$

The power $\frac12$ is recovered. For a constant density of states $N(E_m)=2g_0\eta k_BT$, and the same reasoning gives Mott's law:

$$n_c'=\tfrac12g_0k_BT\xi^2\eta^3,\qquad \eta=\left(\frac{2n_c'}{g_0k_BT\xi^2}\right)^{1/3}.$$

Percolation was computed for six sets of 1800 random sites over a factor of three in temperature. The fitted powers are 0.490 for linear $g$ and 0.350 for constant $g$, near $\frac12$ and $\frac13$. The critical numbers are $n_c=17.3$ and $n_c'=6.6$, so $C=2\sqrt{17.3/0.637}=10.4$.

Restoring $-q/r$ for filled–empty pairs, with negative hop energies set to zero, lowers $C$ to about 7.0. The fitted power is then 0.447. If neither the size nor the energy cutoff of the sample mattered, the scaling would still give $\frac12$, since $q/(r_mE_m)=2/C$ is independent of temperature. The difference therefore reflects the limited size, number and energy cutoff of the samples. Their shares were not separated, and 7.0 is an estimate of the size of the effect, not a bound.

## (f) A disordered GaAs layer at 2 K

*Take $\kappa=12.9$, $6\times10^{10}$ sites per cm², half filled and spread over 6 meV, $\xi=30$ nm and a gate at 100 nm. Find the hopping exponent and judge whether the law applies.*

**Solution.** The inputs give $q=111.6$ meV nm, a site spacing of 40.8 nm and $g_0=10^{10}$ cm⁻² meV⁻¹ $=10^{-4}$ nm⁻² meV⁻¹. The gap edge is

$$\Delta=\frac{10^{-4}\times111.6^2}{0.637}=1.96\ \text{meV}.$$

With $C=10.42$ before rounding,

$$k_BT_{ES}=\frac{10.42\times111.6}{30}\approx38.8\ \text{meV},\qquad T_{ES}\approx450\ \text{K}.$$

At 2 K, $\eta=\sqrt{450/2}=15.0$ and $e^{-\eta}=3\times10^{-7}$. The typical hop has length $30\times15.0/4=112$ nm and energy $15.0\times0.172/2=1.29$ meV. With $\sigma_0$ held fixed, the square-root law gives a rise in conductivity of about 80 times from 2 K to 4 K. The local power of 0.46 found below, where $g$ falls under the line, would reduce this to about 60. Both figures are extrapolations: at 4 K the network would reach $\eta k_BT=3.7$ meV, beyond the 3 meV half-width of the disorder, and the linear law would need $\alpha(\eta k_BT)^2/q^2=6.8\times10^{-4}$ nm⁻² sites, more than the $6\times10^{-4}$ nm⁻² present.

**Size of the neglected effects.** The attraction lowers $T_{ES}$ to about 300 K and $\eta$ to 12.3. That changes $e^{-\eta}$ by $e^{2.7}\approx15$, so the absolute conductivity is uncertain by at least an order of magnitude.

The typical hop energy is inside the gap below 4.6 K. The network, however, uses energies up to $\eta k_BT=2.6$ meV, beyond the gap edge. When the estimate of part (d) is repeated with the full $g(\varepsilon)$ of the closure, which approaches $g_0$ only slowly and ignores the finite width of the band, the local power $-d\ln\eta/d\ln T$ is 0.46 at 2 K and 0.50 at 0.1 K without a gate. The value at 0.1 K is a crossing: the power is 0.51 at 0.01 K and returns to $\frac12$ only slowly below that.

The gate is left out of all these numbers, and it matters already at 2 K. It multiplies $q/r$ by $1-r/\sqrt{r^2+4d^2}$, which is 0.51 at the typical hop of 112 nm and 0.29 at $2d=200$ nm, a length the typical hop reaches at 0.63 K. A weaker interaction shrinks the forbidden discs and fills the gap, so $\eta$ is lower than the gate-free value and the power moves towards $\frac13$ on cooling. The longest hops at 2 K, $\eta\xi/2=225$ nm, already exceed $2d$. The example is therefore a crossover case: with this gate no temperature range with a clean power $\frac12$ should be expected, and the numbers above apply only to a much more distant gate.

**Beside real layers.** The parameters are rough values for a low-density, strongly disordered GaAs/AlGaAs layer. The assumed $g_0$ is about a third of the clean-layer value, $2.8\times10^{10}$ cm⁻² meV⁻¹, which counts both spin directions; each site here is one orbital, and per spin direction the ratio is about 0.7. The localisation length is the least certain input, and $T_{ES}\propto1/\xi$. At 30 nm it is close to the site spacing, and two states $e^{-r/\xi}$ one spacing apart overlap by about 0.7, so treating neighbouring sites as separate is a poor approximation. Double occupancy costs roughly $q/\xi=3.7$ meV (the Coulomb integral for two electrons in the state $e^{-r/\xi}$ is $1.18\,q/\xi=4.4$ meV), and the interaction spreads the site energies so far that about a tenth of the filled sites lie deeper than 4.4 meV and up to a quarter deeper than 3.7 meV, so double occupancy, which the model forbids, is not excluded. A gate halves the interaction at $r=2d/\sqrt3$, so the unscreened form needs hops much shorter than $d$. As a measure of what is at stake, removing the gap altogether and keeping $g_0$ constant would reduce $\eta$ at 2 K from 15.0 to 9.5. Ohmic conduction also needs a field well below $k_BT/(er)\approx15$ V/cm; at this value the field supplies an energy $k_BT$ over a typical hop. In the network the voltage concentrates on the critical bonds, which reach a drop of $k_BT$ at a field several times smaller.

The remaining values are in the numerical output.

## Values computed for the example and the checks

```
kappa 12.9, mass 0.067 m_e, T 2.0 K
site density 6.0e+10 cm^-2, width 6.0 meV
xi 30.0 nm, gate distance 100.0 nm
q = 111.63 meV nm
site spacing = 40.8 nm
q/spacing = 2.734 meV
g0 = 1.00e+10 cm^-2 meV^-1
clean GaAs layer g = 2.80e+10 cm^-2 meV^-1
partners s=0.5, ratio E=1e-8 to 1e-6: 10.011
partners s=1.5, same ratio: 1.0021
partners/pi s=1, growth: 4.6052, ln100 4.6052
alpha solved w=1/2: 0.6352, 2/pi 0.6366
alpha solved w=1: 0.3179, 1/pi 0.3183
gap edge = 1.96 meV
lattice: 30x30 sites, 16 samples
lattice half width = 1.097 q/spacing
transfer cost, largest error = 7.7e-14 q/spacing
lattice exponent s, 0.15 to 0.30 q/spacing: 1.46
same without interaction: -0.03
lattice alpha below 0.30 q/spacing: 0.508
site fraction there: lattice 0.0458
  closure w=1/2 0.0596, w=1 0.0341
gate at one spacing: states below 0.10 times 10.8
optimum, T->0: eta/formula 1.0003, p 0.5001
C simple optimum = 5.657
percolation: 1800 sites, 6 samples
percolation exponent, linear g: 0.490
percolation exponent, constant g: 0.350
percolation exponent, attraction: 0.447
n_c linear g = 17.28, constant g = 6.63
C percolation = 10.42, with attraction 7.04
T_ES = 450 K = 38.8 meV
T_ES with attraction = 304 K
T_ES simple optimum = 244 K
eta at 2.0 K = 15.00, exp(-eta) = 3.1e-07
eta with attraction = 12.32
eta for constant g0 (no gap) = 9.49
hop length = 112 nm, energy = 1.29 meV
kT = 0.172 meV
sigma(4 K)/sigma(2 K) = 80.9
local exponent with saturating g at 0.1 K: 0.500
local exponent with saturating g at 0.5 K: 0.482
local exponent with saturating g at 1.0 K: 0.473
local exponent with saturating g at 2.0 K: 0.461
local exponent with saturating g at 4.0 K: 0.450
gate screening below about 0.63 K
hop length = spacing at 15.2 K
hop energy = gap edge at 4.6 K
double occupancy cost q/xi = 3.72 meV
non-ohmic field kT/(e r) = 15.3 V/cm
```
